# Dynamical charge of a half-filled Rice-Mele chain near a small gap

## The decision

Suppose the polarization of an off-centred chalcogenide such as GeTe is wanted, or the force that a field exerts on its atoms. One can take a charge per atom from the electron populations and multiply it by the displacement, or one can compute how the dipole changes as the atoms move. The first route costs almost nothing. In the chain treated here, with one electron per neutral atom and a small displacement, it fails by a factor of twelve at a gap of 2 eV and by a factor above one hundred at 0.5 eV; for a displacement of 0.016 nm from the same symmetric chains the factors are about 11 and 75. The second route has its own trap: a large charge at the symmetric position must not be multiplied by an arbitrarily large displacement.

## Model and conventions

Sites A and B alternate with spacing \(d\), so the cell length is \(a=2d\). Site A has level \(+\Delta\) and B has level \(-\Delta\), with \(\Delta>0\); B is the anion. The A sublattice is displaced by \(u\), so A sits at \(na+u\) and B at \(na+d\). For \(u>0\) the bond to the right of A shortens. To first order its hopping becomes \(t_0+\delta\) and that of the left bond \(t_0-\delta\), with \(\delta=\alpha u\) and \(|\delta|<t_0\).

There are two electrons per cell, one of each spin, and they do not interact. Cores A and B carry \(Z_A\) and \(2-Z_A\). Charges are in units of \(e>0\). The position operator is diagonal in the site basis, and the macroscopic field is zero.

Bloch sums are built with the phases of the undisplaced positions, \(e^{ikna}\) on A and \(e^{ik(na+d)}\) on B. With \(\theta=kd=ka/2\), the element between A and B is

\[
(t_0+\delta)e^{i\theta}+(t_0-\delta)e^{-i\theta}=2t_0\cos\theta+2i\delta\sin\theta .
\]

Since this element equals \(h_x-ih_y\), the Hamiltonian is \(H=\mathbf h\cdot\boldsymbol\sigma\) with

\[
\mathbf h=(2t_0\cos\theta,\,-2\delta\sin\theta,\,\Delta).
\]

The bands are \(\pm\varepsilon\), where

\[
\varepsilon^2=\Delta^2+4\delta^2+4(t_0^2-\delta^2)\cos^2\theta .
\]

The minimum lies at \(\theta=\pi/2\), so the gap is \(E_g=2\sqrt{\Delta^2+4\delta^2}\). It has an ionic part, \(\Delta\), and a dimerization part, \(2\delta\).

## Polarization from the adiabatic current

Let \(\delta\) change slowly in time, and let \(|\mp\rangle\) be the lower and upper eigenvectors. Write the state as \(e^{-i\phi}(|-\rangle+c|+\rangle)\) with small \(c\) and \(\hbar\dot\phi=-\varepsilon\). Projecting the Schrödinger equation on \(|+\rangle\), and dropping \(\dot c\) as second order in the rate, gives

\[
i\hbar\langle+|\partial_t-\rangle-\varepsilon c=\varepsilon c
\quad\Rightarrow\quad c=\frac{i\hbar\langle+|\partial_t-\rangle}{2\varepsilon}.
\]

Let \(X\) be the position operator with the undisplaced sites. Because \(H(k)=e^{-ikX}He^{ikX}\), its derivative is the transform of \(i[H,X]\), and the velocity is \(\partial_kH/\hbar\). Its zeroth-order mean, \(-\partial_k\varepsilon/\hbar\), integrates to zero over the zone. The first-order mean is \((2/\hbar)\,\mathrm{Re}\,[c\,\langle-|\partial_kH|+\rangle]\).

To find the matrix element, differentiate \(\langle-|H|+\rangle=0\) and use \(\langle-|\partial_k+\rangle=-\langle\partial_k-|+\rangle\):

\[
\langle-|\partial_kH|+\rangle=-2\varepsilon\langle\partial_k-|+\rangle .
\]

The factors \(2\varepsilon\) cancel, and

\[
v=2\,\mathrm{Im}\,\langle\partial_k-|+\rangle\langle+|\partial_t-\rangle
=2\,\mathrm{Im}\,\langle\partial_k-|\partial_t-\rangle .
\]

The last form is allowed because the added term \(\langle\partial_k-|-\rangle\langle-|\partial_t-\rangle\) is a product of two imaginary numbers, hence real. With \(A_k=i\langle-|\partial_k-\rangle\) and \(A_t=i\langle-|\partial_t-\rangle\), this is \(v=\partial_tA_k-\partial_kA_t\).

Now average over the zone. States at its two ends are related by the fixed matrix \(e^{-i(2\pi/a)X}\), so \(A_t\) is equal there and its derivative drops out. The mean position of an electron therefore moves as

\[
\frac{dx_0}{dt}=\frac{d}{dt}\left[\frac{a}{2\pi}\oint A_k\,dk\right].
\]

The bracket is the Berry-phase position \(x_0\). A change of phase convention that winds once around the zone shifts it by \(a\), so only changes followed continuously have meaning.

The true position operator is \(X\) plus \(u\) on every A site. If \(n_A\) electrons sit on A, the dipole per cell is, up to a constant,

\[
p=(Z_A-n_A)\,u-2x_0(\alpha u).
\]

The minus sign and the factor 2 are the electron charge and the spin.

This step was tested in real time. For \(t_0=2\) eV, \(\Delta=1\) eV and \(\delta\) raised smoothly from 0 to 0.213 eV over a time \(200\,\hbar/\mathrm{eV}\), the integrated velocity gave a shift of \(-0.03572\) nm. The Berry phase gives \(-0.03576\) nm.

## Static and dynamical charge

The lower state has weight \((1-\Delta/\varepsilon)/2\) on A. Summing over spin gives \(n_A=1-s\), with

\[
s=\frac1\pi\int_{-\pi/2}^{\pi/2}\frac{\Delta}{\varepsilon}\,d\theta ,
\]

and the static charge is \(q=Z_A-n_A=Z_A-1+s\). For one electron per neutral atom, \(Z_A=1\) and \(q=s\).

The dynamical charge is the derivative of the dipole:

\[
Z^*=\frac{dp}{du}=q-u\frac{dn_A}{du}-2\alpha\frac{dx_0}{d\delta}.
\]

At \(u=0\) the middle term vanishes, leaving \(Z^*=q+Z_{\rm tr}\) with \(Z_{\rm tr}=-2\alpha\,dx_0/d\delta\). The first part is a charge carried rigidly. The second is charge that flows between atoms because the bonds change.

## The Berry curvature

With \(\delta\) in place of time, \(dx_0/d\delta=(a/2\pi)\int F\,dk\), where \(F=2\,\mathrm{Im}\langle\partial_k-|+\rangle\langle+|\partial_\delta-\rangle\). Replacing both factors by matrix elements of \(H\), as above, gives

\[
F=\frac{2}{4\varepsilon^2}\,\mathrm{Im}\,\langle-|\partial_kH|+\rangle\langle+|\partial_\delta H|-\rangle .
\]

Put \(|+\rangle\langle+|=1-|-\rangle\langle-|\); the subtracted term is real. The product of the two Pauli forms has the part \(i\boldsymbol\sigma\cdot(\partial_k\mathbf h\times\partial_\delta\mathbf h)\), and \(\langle-|\boldsymbol\sigma|-\rangle=-\mathbf h/\varepsilon\). Hence

\[
F=-\frac{\mathbf h\cdot(\partial_k\mathbf h\times\partial_\delta\mathbf h)}{2\varepsilon^3}.
\]

Here \(\partial_k\mathbf h=(-t_0a\sin\theta,-\delta a\cos\theta,0)\) and \(\partial_\delta\mathbf h=(0,-2\sin\theta,0)\). Their cross product points along \(z\) with length \(2t_0a\sin^2\theta\), so \(F=-\Delta t_0a\sin^2\theta/\varepsilon^3\). Using \(dk=2\,d\theta/a\),

\[
Z_{\rm tr}=\frac{2\alpha a\Delta t_0}{\pi}\int_{-\pi/2}^{\pi/2}\frac{\sin^2\theta}{\varepsilon^3}\,d\theta .
\]

The sign can be checked for \(\Delta\gg t_0\), where the electrons sit on B. First-order perturbation theory puts amplitudes of size \((t_0+\delta)/2\Delta\) on the A atom to the left of B and \((t_0-\delta)/2\Delta\) on the one to the right. The centre moves by

\[
-d\,\frac{(t_0+\delta)^2-(t_0-\delta)^2}{4\Delta^2}=-\frac{d\,t_0\delta}{\Delta^2}.
\]

Multiplying by \(-2\) and differentiating gives \(Z_{\rm tr}=\alpha a t_0/\Delta^2\). The integral gives the same, since it tends to \(\pi/(2\Delta^3)\). The cation moves right, electrons move left towards it, and both raise the dipole.

## Closed form

Define \(W^2=\Delta^2+4t_0^2\) and \(m=4(t_0^2-\delta^2)/W^2\). Then \(\varepsilon^2=W^2D\) with \(D=1-m\sin^2\theta\). The complete elliptic integrals are \(\mathsf K=\int_0^{\pi/2}D^{-1/2}d\theta\) and \(\mathsf E=\int_0^{\pi/2}D^{1/2}d\theta\). The power \(-3/2\) follows from

\[
\frac{d}{d\theta}\frac{\sin\theta\cos\theta}{\sqrt D}
=\frac{1-2\sin^2\theta+m\sin^4\theta}{D^{3/2}}
=\frac{D^2-(1-m)}{m\,D^{3/2}} .
\]

The second equality uses \(\sin^2\theta=(1-D)/m\). The left side integrates to zero from 0 to \(\pi/2\), so \(\int_0^{\pi/2}D^{-3/2}d\theta=\mathsf E/(1-m)\). Writing \(\sin^2\theta=(1-D)/m\) once more,

\[
\int_{-\pi/2}^{\pi/2}\frac{\sin^2\theta}{\varepsilon^3}d\theta
=\frac{2}{mW^3}\left[\frac{\mathsf E}{1-m}-\mathsf K\right].
\]

At \(u=0\), \(mW^2=4t_0^2\), and the results are

\[
s=\frac{2\Delta\,\mathsf K(m)}{\pi W},\qquad
Z_{\rm tr}=\frac{\alpha a\Delta}{\pi t_0W}\left[\frac{\mathsf E(m)}{1-m}-\mathsf K(m)\right].
\]

## Small gap: what diverges and what does not

Let \(\Delta,|\delta|\ll t_0\) and put \(\theta=\pi/2+\varphi\). The integrand is concentrated at small \(\varphi\), where \(\varepsilon^2\approx G^2+4t_0^2\varphi^2\) and \(G=E_g/2\). Substituting \(2t_0\varphi=G\tan\eta\),

\[
\int\frac{d\varphi}{(G^2+4t_0^2\varphi^2)^{3/2}}
=\frac{1}{2t_0G^2}\int_{-\pi/2}^{\pi/2}\cos\eta\,d\eta=\frac{1}{t_0G^2},
\]

and therefore

\[
Z_{\rm tr}\approx\frac{2\alpha a\Delta}{\pi(\Delta^2+4\delta^2)},\qquad
Z_{\rm tr}\big|_{u=0}\approx\frac{2\alpha a}{\pi\Delta}=\frac{4\alpha a}{\pi E_g}.
\]

The static part behaves differently. In \(s=(2\Delta/\pi)\int_0^{\pi/2}d\varphi/\sqrt{\Delta^2+4t_0^2\sin^2\varphi}\), split the range at \(\varphi_c\), with \(\Delta/2t_0\ll\varphi_c\ll1\). The inner piece is \((1/2t_0)\ln(4t_0\varphi_c/\Delta)\). The outer one, where \(\Delta\) is negligible, is \((1/2t_0)\ln(2/\varphi_c)\). The cut cancels in the sum:

\[
s\approx\frac{\Delta}{\pi t_0}\ln\frac{8t_0}{\Delta}.
\]

For \(Z_A=1\) the static charge goes to zero while the dynamical charge grows as \(1/\Delta\). Their ratio diverges as \(2\alpha at_0/[\Delta^2\ln(8t_0/\Delta)]\).

A small gap alone does not make the dynamical charge large, although for \(Z_A=1\) the ratio stays large, because at fixed small gap \(s\) is proportional to \(\Delta\) too. If the gap comes from dimerization, \(2|\delta|\gg\Delta\), then \(Z_{\rm tr}\) is proportional to \(\Delta\) and disappears with it. Integrating the small-gap form over \(\delta\) shows why:

\[
-2x_0=\frac a\pi\arctan\frac{2\delta}{\Delta}.
\]

In this regime the transferred dipole stays below \(a/2\). That value corresponds to two electrons moving by \(a/4\), from the anion to the centre of the short bond. A smaller \(\Delta\) makes the step steeper but does not raise this limit. Linear response requires \(|u|\ll\Delta/(2\alpha)\), a range that shrinks as the charge grows.

## Numbers for the chain

Take \(d=0.30\) nm, \(t_0=2\) eV and \(\Delta=1\) eV, rough values in the regime of the p bonds of cubic GeTe. Let the hopping fall as the inverse square of the bond length. Then \(t_0(1-u/d)^{-2}\approx t_0(1+2u/d)\), so \(\alpha=2t_0/d=13.33\) eV/nm and \(\alpha a=8\) eV.

With \(W=4.123\) eV the prefactor of \(Z_{\rm tr}\) is \(8/(2\pi\times4.123)=0.309\), and the full formula gives \(Z_{\rm tr}=4.74\). The small-gap estimate \(16/\pi=5.09\) is 7.5 % above this. With \(s=0.437\), \(Z^*=5.17\).

A test without Berry phases used open chains of 40 and 80 cells, with the dipole summed from site charges. The difference of their dipole slopes, divided by 40 to remove end effects, is 5.1743, equal to the formula's value to the digits given.

With \(t_0\), \(\alpha\) and \(a\) fixed:

| \(E_g\) (eV) | static | dynamical | ratio |
|---|---|---|---|
| 4.0 | 0.643 | 2.71 | 4.2 |
| 2.0 | 0.437 | 5.17 | 11.8 |
| 0.5 | 0.165 | 20.4 | 123 |
| 0.2 | 0.081 | 50.9 | 631 |

Now hold the gap at 0.50 eV and change its origin. For \(\Delta=0.25\) eV and no dimerization, \(Z_{\rm tr}=20.2\). For \(\Delta=0.05\) eV and \(\delta=0.1225\) eV it is 4.05. The factor of five is the ratio of the two \(\Delta\), as the small-gap form requires at fixed gap.

## From the chain to a rocksalt crystal

In GeTe each atom lies on three perpendicular chains of p orbitals. With filled s shells, the Ge core counts as \(+2\) and the Te core as \(+4\), and six p electrons fill three chain cells per formula unit. The charge on Ge is \(q=2-3(1-s)=-1+3s\).

Move the Ge sublattice along \(x\). Bonds along \(y\) and \(z\) keep their length to first order, but they rotate and couple \(p_x\) to \(p_y\) or \(p_z\). This coupling gives no first-order dipole. The undisplaced Hamiltonian and the position operator both conserve orbital type, while the perturbation changes it, so the cross term in the response vanishes. Hence \(Z^*=-1+3s+Z_{\rm tr}\).

The numbers are \(q=0.311\) and \(Z^*=5.05\). A three-dimensional calculation with rotating bonds gives 5.04, the difference being its k-mesh error. The ratio to the static charge should not be pressed here: \(q\) vanishes at \(s=1/3\), which falls between \(\Delta=0.5\) and 1 eV, and a ratio to a vanishing number says nothing about bonding.

Let Ge move by \(u=0.016\) nm along each axis, a rough size for the off-centring. The mean charge \(\bar Z\), dipole over displacement, is 4.46. With volume \(2d^3=0.054\) nm³,

\[
P=\frac{\sqrt3\,\bar Z e u}{2d^3}
=\frac{1.732\times4.46\times0.016}{0.054}\,\frac{e}{\mathrm{nm}^2}
\approx37\ \mu\mathrm{C/cm^2}.
\]

The static charge alone would give 2.6 µC/cm². The mean charge is 12 % below the initial slope. The linear range is \(\Delta/(2\alpha)=0.0375\) nm, so \(2\delta/\Delta=0.43\), and the arctangent accounts for a drop of about 5.5 % in the transfer part, or 0.27 of the total drop of 0.59. Bond rotation removes about 0.26, the changing site charges about 0.04, and the curved hopping law with the true bond lengths only about 0.02.

## The model beside the real material

Real GeTe has a gap of several tenths of an eV, so the 2 eV of the p-only model is far from typical. Adding neglected terms with rough strengths, but still leaving out the dipole between s and p orbitals on the same atom, gives:

| model | \(E_g\) (eV) | \(Z^*\) | \(P\) (µC/cm²) |
|---|---|---|---|
| σ bonds | 2.00 | 5.04 | 36.6 |
| + π bonds | 2.00 | 5.14 | 37.0 |
| + s orbitals | 0.67 | 5.76 | 40.6 |
| + spin-orbit | 0.52 | 5.88 | 41.1 |

The k mesh leaves the \(Z^*\) column uncertain by up to about 0.03 and the \(P\) column by some tenths. The gap falls to a quarter of its value, yet \(Z^*\) rises by 17 %, not fourfold. At the zone-boundary point L, where all \(k_id=\pi/2\), the p–p hoppings vanish. The Ge s level at \(-7\) eV pushes one Te p level up from \(-1\) eV through a coupling \(2\sqrt3\,V_{sp}=3.12\) eV, with \(V_{sp}=0.9\) eV, to \(-4+\sqrt{9+9.72}=0.33\) eV. The Ge p levels perpendicular to it stay at \(+1\) eV, which reproduces the gap of 0.67 eV. This gap follows the rough choice of \(V_{sp}\) closely: it is 1.14 eV for \(V_{sp}=0.7\) eV and 0.42 eV for 1.0 eV, while \(Z^*\) moves only from about 5.4 to 6.1. This coupling is strongest at L and weaker elsewhere, whereas \(Z^*\) averages over the zone. The measured gap of a three-dimensional crystal must therefore not be inserted into \(4\alpha a/(\pi E_g)\), which assumes the same small gap on the whole plane \(k_xd=\pi/2\).

Three further assumptions limit the use of these numbers in devices:

- **Temperature.** A classical oscillator with the reduced mass of Ge and Te, a rough frequency of 3 THz and 300 K has a root-mean-square displacement of 0.0123 nm. Averaging the chain's \(Z_{\rm tr}\) over such motion about the symmetric position, as if all cells moved together, lowers 4.74 to 4.33. Independent displacements of the same root-mean-square size in each cell lower it only to about 4.59, so the result depends on how the motion is correlated. GeTe at 300 K is off-centred, so neither number is a value for that phase.
- **Free holes.** GeTe is usually strongly p-type. A rough \(5\times10^{20}\) cm⁻³ empties states near the band edge, where the curvature is largest, and removes 3 % of the chain's \(Z_{\rm tr}\) if the three chains share the holes equally. In the crystal models with s orbitals the holes fill pockets at L about 0.35 eV deep, and the loss is about 3 to 4 %. What remains is the interband part of the response; a conductor has no static bulk polarization of the kind defined above.
- **Interactions.** Site levels and hoppings here do not respond to the moving charge. This effect was not sized. The crystal values are those of a rough model and have not been compared with first-principles or measured charges and polarizations of GeTe.

For the opening decision: in the chain with \(Z_A=1\), population charges miss most of the polarization and of the field force when the gap is small against the band width and the hopping responds to bond length about as strongly as here (\(\alpha a\) of order \(4t_0\)), and at a given small gap the charge they miss is largest when the gap is mainly ionic. The derivative of the Berry-phase dipole, taken at the actual atomic positions, gives the force of a weak field. For a finite off-centring, the dipole should be followed along the whole path. The complete values are in the numerical output.

## Computed results

```
bond d = 0.30 nm, cell a = 0.60 nm, t0 = 2.00 eV
Delta = 1.00 eV, alpha = 13.333 eV/nm
chain gap = 2.00 eV, W = 4.1231 eV
chain static charge (core 1) = 0.4370 e
chain transfer charge = 4.7373 e
small-gap estimate of it = 5.0930 e
chain dynamical charge = 5.1743 e
same from open chains = 5.1743 e
centre shift at u = 0.016 nm: Berry -0.035761 nm
centre shift from slow ramp: -0.035723 nm
scan: Delta/eV, gap/eV, static/e, transfer/e, total/e, total/static
  2.00 4.00 0.6426 2.070 2.713 4.2
  1.00 2.00 0.4370 4.737 5.174 11.8
  0.50 1.00 0.2750 9.951 10.226 37.2
  0.25 0.50 0.1654 20.226 20.392 123.3
  0.10 0.20 0.0808 50.857 50.938 630.7
equal gap 0.50 eV: Delta/eV, delta/eV, transfer/e
  0.25 0.0000 20.226
  0.05 0.1225 4.053
linear range Delta/(2 alpha) = 0.0375 nm
crystal static charge (formula) = 0.3110 e
crystal dynamical charge (formula) = 5.0483 e
inputs: V_pi -0.4, V_sp 0.9, V_ss -0.9 eV
s levels A -7.0, B -11.0 eV; SO A 0.2, B 0.8 eV
crystal models, off-centring u = 0.016 nm per axis:
  gap/eV, static/e, Z*/e, mean Z to u/e, P/(uC/cm2)
  sigma bonds only: 2.00 0.311 5.04 4.46 36.6
  + pi bonds: 2.00 0.317 5.14 4.50 37.0
  + pi, s orbitals: 0.67 0.254 5.76 4.93 40.6
  + pi, s, spin-orbit: 0.52 0.244 5.88 5.00 41.1
P from static charge alone = 2.56 uC/cm2
Z* change, 12 against 16 k mesh (last model) = -0.01 %
thermal: 300 K, 3 THz, u_rms = 0.0123 nm
thermally averaged transfer charge = 4.327 e
holes 5e+20 cm^-3 = 0.0090 per chain cell
transfer charge lost to holes = 3.04 %
```
